# Oscillatory field at the tip of an interface crack

**Student:** A crack in one material has a stress proportional to $1/\sqrt r$ ahead of its tip. Why should a crack between two materials be different?

**Lecturer:** Bonding couples the two sides through their elastic constants. Here are the premises.

- Material 1 fills $y>0$ and material 2 fills $y<0$. Both are isotropic and linearly elastic, and deform in plane strain with small strains.
- They are bonded on $y=0$ except along the crack $-a<x<a$.
- The crack faces carry no traction. Far away $\sigma_{yy}=\sigma$ and $\sigma_{xy}=\tau$, and I write $p=\sigma+i\tau$.
- Stresses at the tips grow more slowly than $1/r$, where $r$ is the distance from the tip.

Each material has shear modulus $\mu_j$, Poisson ratio $\nu_j$, $\kappa_j=3-4\nu_j$ and plane-strain modulus $E_j'=2\mu_j/(1-\nu_j)$.

**Student:** A uniform remote stress would strain the two materials differently along $x$. Is that loading even possible?

**Lecturer:** Yes, if the remote $\sigma_{xx}$ differs between the materials so that $\varepsilon_{xx}$ matches. Without a crack, the body then has a uniform stress in each half and the traction $p$ on the whole interface. To free the crack faces, add a second field with traction $-p$ on the crack and with stress vanishing at infinity. I solve for this second field.

## From two materials to one function

**Lecturer:** The Kolosov–Muskhelishvili representation gives plane fields through analytic functions $\varphi,\psi$ of $z=x+iy$. With $\Phi=\varphi'$ and $\Psi=\psi'$,

$$\sigma_{yy}+i\sigma_{xy}=\Phi+\overline{\Phi}+\bar z\,\Phi'+\Psi,$$
$$2\mu(u_x+iu_y)=\kappa\varphi-z\,\overline{\varphi'}-\overline{\psi}.$$

I require $\Phi$, $z\Phi'$ and $\Psi$ to vanish at infinity. Define $\Omega=\Phi+z\Phi'+\Psi$. On $y=0$ we have $\bar z=z=x$. Differentiating the displacement along $x$ and taking the complex conjugate gives

$$T\equiv\sigma_{yy}+i\sigma_{xy}=\overline{\Phi(x)}+\Omega(x),\qquad 2\mu\,\partial_x(u_x-iu_y)=\kappa\,\overline{\Phi(x)}-\Omega(x).\tag{1}$$

**Student:** There are still two unknown functions in each material.

**Lecturer:** Traction continuity removes two of the four. Let $\Phi^*(z)=\overline{\Phi(\bar z)}$. It is analytic in the half-plane opposite to that of $\Phi$ and equals $\overline{\Phi(x)}$ on the axis. The traction is continuous along the whole axis, because both crack faces are given the same $T=-p$. Hence

$$\Omega_1-\Phi_2^*\ \text{(from above)}=\Omega_2-\Phi_1^*\ \text{(from below)}.$$

The left side is analytic above and the right side below, so together they form one function analytic in the plane except possibly at the tips. Its growth there is slower than $1/r$, so those singularities are removable. It vanishes at infinity, and by Liouville's theorem it is zero. Therefore

$$\Omega_1=\Phi_2^*\equiv P\ (y>0),\qquad \Omega_2=\Phi_1^*\equiv Q\ (y<0),\qquad T=P+Q .$$

Now let $\Delta u$ be the displacement of the upper side minus that of the lower side. Equation (1) gives

$$\partial_x(\Delta u_x-i\Delta u_y)=\frac{\kappa_1Q-P}{2\mu_1}-\frac{\kappa_2P-Q}{2\mu_2}=\tfrac12(A_1Q-A_2P),$$
$$A_1=\frac{\kappa_1}{\mu_1}+\frac1{\mu_2},\qquad A_2=\frac{\kappa_2}{\mu_2}+\frac1{\mu_1}.$$

On the bonded parts the jump is constant, so $A_1Q=A_2P$. Thus the function

$$F=A_2P\ (y>0),\qquad F=A_1Q\ (y<0)$$

is analytic everywhere off the crack. With $F^\pm$ for its values just above and below the axis,

$$T=\frac{F^+}{A_2}+\frac{F^-}{A_1},\qquad \partial_x(\Delta u_x-i\Delta u_y)=\tfrac12(F^--F^+).\tag{2}$$

## Where the oscillation enters

**Student:** So what does the crack itself demand?

**Lecturer:** Setting $T=-p$ on the crack gives

$$F^++e^{-2\pi\epsilon}F^-=-A_2p,\qquad e^{2\pi\epsilon}=\frac{A_1}{A_2}.\tag{3}$$

Dundurs' parameter

$$\beta=\frac{\mu_1(\kappa_2-1)-\mu_2(\kappa_1-1)}{\mu_1(\kappa_2+1)+\mu_2(\kappa_1+1)}$$

makes this compact. Adding it to 1 and subtracting it from 1 shows

$$\frac{1-\beta}{1+\beta}=\frac{\mu_1+\mu_2\kappa_1}{\mu_2+\mu_1\kappa_2}=\frac{A_1}{A_2},\qquad\text{so}\qquad \boxed{\epsilon=\frac1{2\pi}\ln\frac{1-\beta}{1+\beta}}.$$

Exchanging the materials changes the signs of $\beta$ and $\epsilon$.

**Student:** And if I try the usual square root for $F$?

**Lecturer:** It changes sign across the crack, which solves the homogeneous form of (3) for $\epsilon=0$. For other $\epsilon$ the ratio across the crack must be $-e^{-2\pi\epsilon}$. Try

$$X(z)=(z-a)^{-1/2+i\epsilon}(z+a)^{-1/2-i\epsilon},$$

with the cut along the crack and $X\to1/z$ at infinity. On the crack, $z-a$ has argument $\pi$ above and $-\pi$ below, so

$$\frac{X^+}{X^-}=e^{2\pi i(-1/2+i\epsilon)}=-e^{-2\pi\epsilon}.$$

The imaginary exponent supplies the missing change in modulus.

**Student:** You still need the load term, and I want to know why no other solution can be added.

**Lecturer:** A constant $-c$ satisfies (3) if $c(1+A_2/A_1)=A_2p$, so

$$c=\frac{A_1A_2}{A_1+A_2}\,p.$$

Then $(F+c)/X$ is continuous across the crack. At the tips it grows more slowly than $r^{-1/2}$, so its singularities are removable. At infinity it grows as $cz$. By Liouville's theorem it is $cz+d$.

The constant $d$ follows from bonding on both sides of the crack. The displacement jump must be the same to the left and to the right, where a rigid translation sets it to zero. By (2), $\int_{-a}^{a}(F^--F^+)\,dx=0$. This is a closed contour integral around the crack, so the $1/z$ term of $F$ at infinity must vanish. From

$$X=\frac1z\left(1-\frac{2i\epsilon a}{z}+\dots\right)$$

the coefficient is $d-2i\epsilon ac$. Hence $d=2i\epsilon ac$, and

$$F=c\,[(z+2i\epsilon a)X(z)-1].\tag{4}$$

## The stress ahead of the tip

**Lecturer:** For $x>a$, $F^+=F^-=F$, and (2) gives $T=F(A_1+A_2)/(A_1A_2)=pF/c$ for $p\ne0$. Adding the uniform field cancels the $-1$ in (4):

$$\sigma_{yy}+i\sigma_{xy}=p\,(x+2i\epsilon a)(x-a)^{-1/2+i\epsilon}(x+a)^{-1/2-i\epsilon}.\tag{5}$$

Put $x=a+r$ and let $r/a\to0$. The leading term is

$$p\,a(1+2i\epsilon)\,(2a)^{-1/2-i\epsilon}\,r^{-1/2+i\epsilon}.$$

Writing it in the standard form defines $K$:

$$\boxed{\sigma_{yy}+i\sigma_{xy}=\frac{K\,r^{i\epsilon}}{\sqrt{2\pi r}},\qquad K=(\sigma+i\tau)(1+2i\epsilon)\sqrt{\pi a}\,(2a)^{-i\epsilon}}.\tag{6}$$

**Student:** A length to an imaginary power has no sensible unit.

**Lecturer:** In the stress the two powers combine into $(r/2a)^{i\epsilon}$, which is dimensionless. Since $(r/2a)^{i\epsilon}=e^{i\epsilon\ln(r/2a)}$, its modulus is 1. If you quote $K$ by itself, you must state the length unit, since changing that unit changes its phase.

**Student:** Then I can't call its real part the opening mode and its imaginary part the shear mode.

**Lecturer:** Not without naming a distance. The ratio of stresses is

$$\frac{\sigma_{xy}}{\sigma_{yy}}=\tan\!\left(\arg K+\epsilon\ln r\right),$$

with $r$ measured in the same length unit as $K$. For $\epsilon\ne0$ it changes with $r$, even under purely tensile remote load.

## Crack opening and energy release

**Student:** If the phase keeps turning toward the tip, what happens to the crack faces?

**Lecturer:** Integrate (2). Differentiation confirms that

$$\frac{d}{dz}W=(z+2i\epsilon a)X,\qquad W=(z-a)^{1/2+i\epsilon}(z+a)^{1/2-i\epsilon}.$$

The $-1$ in (4) cancels in the jump, and $W$ vanishes at the tips, so $\Delta u_x-i\Delta u_y=\tfrac12c\,(W^--W^+)$. The factor $(z-a)^{1/2+i\epsilon}$ contributes $ie^{-\pi\epsilon}$ above and $-ie^{\pi\epsilon}$ below. After multiplication by $i$,

$$\Delta u_y+i\Delta u_x=c\cosh(\pi\epsilon)\,(a-x)^{1/2+i\epsilon}(a+x)^{1/2-i\epsilon}.$$

To simplify $c$, use $(\kappa_j+1)/\mu_j=4(1-\nu_j)/\mu_j=8/E_j'$ and define

$$\frac1{E^*}=\frac12\left(\frac1{E_1'}+\frac1{E_2'}\right).$$

Then $A_1+A_2=16/E^*$. Since $A_1$ and $A_2$ are the fractions $(1-\beta)/2$ and $(1+\beta)/2$ of this sum, $c=4(1-\beta^2)p/E^*$. The definition of $\epsilon$ also gives $\tanh\pi\epsilon=-\beta$, hence $1-\beta^2=1/\cosh^2\pi\epsilon$. So

$$\Delta u_y+i\Delta u_x=\frac{4p}{E^*\cosh\pi\epsilon}(a-x)^{1/2+i\epsilon}(a+x)^{1/2-i\epsilon}.\tag{7}$$

**Student:** For pure tension the real part contains a cosine. That can become negative!

**Lecturer:** It does when $\epsilon\ne0$. With $p=\sigma>0$, $\Delta u_y$ is proportional to $\cos[\epsilon\ln((a-x)/(a+x))]$ times a positive factor. Going from the centre to the right tip, the first zero lies at the distance

$$r_0=\frac{2aq}{1+q},\qquad q=e^{-\pi/(2|\epsilon|)}.\tag{8}$$

Just beyond it the calculated faces overlap. The premise of traction-free faces contains no condition against overlap, so the solution has no means of preventing it.

**Student:** Does the oscillation then make the energy release rate oscillate too?

**Lecturer:** Calculate it by Irwin's closure integral. Let the right tip advance by $\delta$. Before the advance, the traction at distance $r$ is (6). Afterwards, the same point lies $\delta-r$ behind the new tip. For $s=a-x\to0$, equations (7) and (6) give

$$\Delta u_y+i\Delta u_x=\frac{8K\,s^{1/2+i\epsilon}}{\sqrt{2\pi}\,(1+2i\epsilon)E^*\cosh\pi\epsilon}.$$

As $\delta\to0$, the new $K$ tends to the old one. The energy released per new crack area is

$$G=\lim_{\delta\to0}\frac1{2\delta}\,\mathrm{Re}\int_0^\delta T(r)\,\overline{(\Delta u_y+i\Delta u_x)(\delta-r)}\,dr.$$

The integral over $r$ is a beta function. With $\Gamma(\tfrac12+i\epsilon)\Gamma(\tfrac12-i\epsilon)=\pi/\cosh\pi\epsilon$,

$$\int_0^\delta r^{-1/2+i\epsilon}(\delta-r)^{1/2-i\epsilon}dr=\delta\left(\tfrac12-i\epsilon\right)\frac{\pi}{\cosh\pi\epsilon}.$$

The factor $\tfrac12-i\epsilon$ cancels the conjugated denominator $1-2i\epsilon$ up to one half. Collecting factors,

$$G=\frac12\cdot\frac{8|K|^2}{2\pi E^*\cosh\pi\epsilon}\cdot\frac{\pi}{2\cosh\pi\epsilon},\qquad \boxed{G=\frac{(1-\beta^2)|K|^2}{E^*}}.\tag{9}$$

The phase has gone, so $G$ has a definite limit.

**Student:** I'd trust that more if it agreed with the energy of the whole crack.

**Lecturer:** Reduce the interface traction from $p$ to zero while the faces separate. The released energy per unit thickness is

$$U=\frac12\,\mathrm{Re}\int_{-a}^{a}\bar p\,(\Delta u_y+i\Delta u_x)\,dx=\frac{\pi a^2(1+4\epsilon^2)|p|^2}{E^*\cosh^2\pi\epsilon},$$

again by a beta integral. Reflection in $x$ turns the left tip into a right tip under $\sigma-i\tau$, with the same $|K|$. Both tips therefore have the same $G$, and $2G=dU/da$. This gives

$$G=\frac{(1-\beta^2)(1+4\epsilon^2)\,\pi a\,(\sigma^2+\tau^2)}{E^*},$$

which is (9) with $|K|^2$ from (6).

## Copper on sapphire

**Student:** Put copper above and sapphire below. But neither crystal was declared isotropic.

**Lecturer:** So I treat a model pair: two isotropic solids, assumed to have the Voigt-averaged moduli of the crystals. Let $S=C_{iijj}$ and $R=C_{ijij}$, summed over repeated indices. An isotropic solid with bulk modulus $B$ has $S=9B$ and $R=3B+10\mu$. Therefore

$$B=\frac S9,\qquad \mu=\frac{3R-S}{30},\qquad \nu=\frac{3B-2\mu}{2(3B+\mu)}.$$

For copper, $S=3C_{11}+6C_{12}$ and $R=3C_{11}+6C_{44}$. For sapphire,

$$S=2C_{11}+C_{33}+2C_{12}+4C_{13},\qquad R=2C_{11}+C_{33}+4C_{44}+(C_{11}-C_{12}).$$

The constant $C_{14}$ occurs in neither sum.

The compiled values in GPa are, for copper (Blaschke), $C_{11}=$ 168.3, $C_{12}=$ 121.2 and $C_{44}=$ 75.7. For corundum they are $C_{11}=$ 497.4 (Liu 2023), and $C_{12}=$ 162.8, $C_{13}=$ 116, $C_{33}=$ 500.9 and $C_{44}=$ 146.8 (Oses 2018).

| Model solid | $\mu$ (GPa) | $\nu$ | $E'$ (GPa) |
|---|---:|---:|---:|
| 1, copper | 54.8 | 0.323 | 162 |
| 2, sapphire | 166 | 0.232 | 431 |

These give $\beta=$ −0.0945, $\epsilon=$ 0.0302 and $E^*=$ 236 GPa.

**Student:** Take a crack with half-length $a=$ 5 µm under pure tension, $\sigma=$ 50 MPa. How much shear appears at $r=$ 100 nm?

**Lecturer:** For $\tau=0$, equation (6) has modulus and phase

$$|T|=\sigma\sqrt{1+4\epsilon^2}\sqrt{\frac{a}{2r}},\qquad \theta=\arctan(2\epsilon)+\epsilon\ln\frac r{2a}.$$

The phase is −4.51 degrees. The leading term thus gives $\sigma_{yy}=|T|\cos\theta=$ 250 MPa and $\sigma_{xy}=|T|\sin\theta=$ −19.7 MPa. Each tenfold decrease in $r$ lowers the phase by $\epsilon\ln10$, or 3.98 degrees.

Equation (9) gives $G=$ 0.166 J/m². Equation (8) puts the first overlap at $r_0=$ 2.47 × 10⁻²⁸ m from the tip. This is smaller than corundum's lattice constant $a_{\rm lat}=$ 4.7589 Å (Lallet 2009), so the first predicted overlap lies below the length of a crystal cell.